\paragraph{Conventions for all the notes.} A ternary single-phase solid has solutes 1 and 2 and a host. The column $\mathbf C=(C_1,C_2)^{T}$ holds the solute concentrations, as amounts per volume. The partial molar volumes are constant, so the host concentration follows from $\mathbf C$ and the ends of the couple do not drift. Fluxes in the volume-fixed frame are $\mathbf J=-\mathsf D\,\partial\mathbf C/\partial x$, where the $2\times2$ matrix $\mathsf D$ depends on composition alone. At $t=0$ the alloy $\mathbf C_-$ fills $x<0$ and $\mathbf C_+$ fills $x>0$, both without limit. Write $\Delta\mathbf C=\mathbf C_+-\mathbf C_-\neq 0$ and $\bar{\mathbf C}=(\mathbf C_++\mathbf C_-)/2$. The \emph{path} at time $t$ is the curve that $\mathbf C(x,t)$ traces in the $(C_1,C_2)$ plane as $x$ runs from $-\infty$ to $\infty$. The step problem is taken to have one solution, smooth for $t>0$.

\paragraph{Note 1, beside ``the path does not depend on time''.}
\textbf{Problem.} The substitution $\lambda=x/\sqrt t$ is an ansatz. Show that the solution must have this form, and find the equation it obeys.

\textbf{Solution.} Let $\mathbf C(x,t)$ solve
\begin{equation}
\frac{\partial\mathbf C}{\partial t}=\frac{\partial}{\partial x}\left(\mathsf D(\mathbf C)\frac{\partial\mathbf C}{\partial x}\right).
\end{equation}
For any $a>0$ the function $\mathbf C(ax,a^2t)$ solves it too, because both sides gain the factor $a^2$. The initial step is unchanged by stretching $x$, so the two functions share their initial data. Uniqueness makes them equal, and the choice $a=1/\sqrt t$ gives $\mathbf C(x,t)=\mathbf C(x/\sqrt t,1)$. The solution is therefore a function of $\lambda$ alone.

With a prime for $d/d\lambda$, the derivatives are $\partial\mathbf C/\partial t=-(\lambda/2t)\,\mathbf C'$ and $\partial\mathbf C/\partial x=\mathbf C'/\sqrt t$. The factor $1/t$ cancels:
\begin{equation}
-\frac{\lambda}{2}\,\mathbf C'=\left(\mathsf D\,\mathbf C'\right)',\qquad \mathbf C(\pm\infty)=\mathbf C_\pm .
\end{equation}
At every $t>0$ the variable $\lambda$ covers the whole real line, so the path is the same curve. A given composition on it sits at $x=\lambda\sqrt t$.

\paragraph{Note 2, beside ``mass balance makes the path cross the line''.}
\textbf{Problem.} There are two balances, one for each solute, and neither mentions a line. Find the combination that does. Assume that $\mathbf C$ approaches its end values faster than $1/|\lambda|$ and that $\mathsf D\mathbf C'$ vanishes at both ends.

\textbf{Solution.} Let $\mathbf C_0(\lambda)$ be the initial step, $\mathbf C_-$ for $\lambda<0$ and $\mathbf C_+$ for $\lambda>0$. Integrate by parts on each half line. The boundary terms at $\lambda=0$ carry the factor $\lambda$ and vanish, and those at infinity vanish by assumption. The equation of Note 1 then gives
\begin{equation}
\int_{-\infty}^{\infty}(\mathbf C-\mathbf C_0)\,d\lambda=-\int_{-\infty}^{\infty}\lambda\,\mathbf C'\,d\lambda=2\left[\mathsf D\,\mathbf C'\right]_{-\infty}^{\infty}=0 .
\end{equation}
Choose a constant vector $\mathbf n\neq0$ with $\mathbf n\cdot\Delta\mathbf C=0$. Then $\mathbf n\cdot\mathbf C_0$ has the same value on both sides, and
\begin{equation}
s(\lambda)=\mathbf n\cdot(\mathbf C-\mathbf C_-),\qquad \int_{-\infty}^{\infty}s\,d\lambda=0 .
\end{equation}
Up to the length of $\mathbf n$, $s$ is the signed distance from the line through $\mathbf C_-$ and $\mathbf C_+$. A continuous function with zero integral either vanishes identically or takes both signs. So the path either lies on the line or crosses it at least once at finite $\lambda$. The argument places the crossing on the line through the terminal alloys; it does not place it between them.

\paragraph{Note 3, beside ``for constant $\mathsf D$ the path is point-symmetric''.}
\textbf{Problem.} Let $\mathsf D$ be constant with real eigenvalues $D_f>D_s>0$ (fast and slow) and eigenvectors $\mathbf v_f,\mathbf v_s$. Find the path and its centre.

\textbf{Solution.} Distinct eigenvalues make the eigenvectors a basis, so $\Delta\mathbf C=a_f\mathbf v_f+a_s\mathbf v_s$ with unique coefficients. Put $\mathbf C=\bar{\mathbf C}+u_f\mathbf v_f+u_s\mathbf v_s$. The equation splits into
\begin{equation}
D_k\,u_k''=-\frac{\lambda}{2}\,u_k',\qquad u_k(\pm\infty)=\pm\frac{a_k}{2},\qquad k=f,s.
\end{equation}
One integration gives $u_k'\propto\exp(-\lambda^2/4D_k)$. A second one, with the end values, gives
\begin{equation}
\mathbf C(\lambda)=\bar{\mathbf C}+\frac12\sum_{k=f,s}a_k\mathbf v_k\,\mathrm{erf}\!\left(\frac{\lambda}{2\sqrt{D_k}}\right).
\end{equation}
The error function is odd, hence $\mathbf C(-\lambda)-\bar{\mathbf C}=-[\mathbf C(\lambda)-\bar{\mathbf C}]$. The path maps onto itself under inversion through $\bar{\mathbf C}$, and the plane $x=0$ holds the composition $\bar{\mathbf C}$ for all $t>0$.

\paragraph{Note 4, beside ``fast at the ends, $\mathsf r^{-1}\Delta\mathbf C$ at the centre''.}
\textbf{Problem.} Find the tangent of the path at its ends and at its centre, and express the second without eigenvectors.

\textbf{Solution.} Differentiate the path:
\begin{equation}
\mathbf C'(\lambda)=\frac{1}{2\sqrt\pi}\sum_{k=f,s}\frac{a_k}{\sqrt{D_k}}\,e^{-\lambda^2/4D_k}\,\mathbf v_k .
\end{equation}
If $a_f\neq0$, the slow coefficient divided by the fast one is
\begin{equation}
\frac{a_s}{a_f}\sqrt{\frac{D_f}{D_s}}\,\exp\!\left[-\frac{\lambda^2}{4}\left(\frac1{D_s}-\frac1{D_f}\right)\right]\to0\qquad(|\lambda|\to\infty).
\end{equation}
The path thus leaves both ends along $\mathbf v_f$. The slow mode has died out at distances which the fast mode still reaches. If $a_f=0$, the tangent is $\mathbf v_s$ everywhere, so the rule needs $a_f\neq0$.

At $\lambda=0$ both exponentials equal 1. Let $\mathsf r$ be the square root of $\mathsf D$ with eigenvalues $\sqrt{D_f}$ and $\sqrt{D_s}$. Then
\begin{equation}
\mathbf C'(0)=\frac{1}{2\sqrt\pi}\,\mathsf r^{-1}\Delta\mathbf C .
\end{equation}
For an explicit form set $\sigma=\det\mathsf r=\sqrt{\det\mathsf D}$ and $\tau=\mathrm{tr}\,\mathsf r$, so that $\tau^2=\mathrm{tr}\,\mathsf D+2\sigma$. The Cayley--Hamilton theorem, $\mathsf r^2-\tau\mathsf r+\sigma\mathsf I=0$, gives $\mathsf r=(\mathsf D+\sigma\mathsf I)/\tau$ and $\mathsf r^{-1}=(\tau\mathsf I-\mathsf r)/\sigma$. Together,
\begin{equation}
\mathsf r^{-1}=\frac{(\mathrm{tr}\,\mathsf D+\sigma)\,\mathsf I-\mathsf D}{\sigma\tau},\qquad \tau=\sqrt{\mathrm{tr}\,\mathsf D+2\sigma}.
\end{equation}

\paragraph{Note 5, beside ``straight only if $\Delta\mathbf C$ is an eigenvector''.}
\textbf{Problem.} Prove the statement for the matrix of Note 3, count the crossings of a curved path, and find where it is farthest from the line.

\textbf{Solution.} A straight path contains both ends, so it lies on the line of Note 2 and has $s\equiv0$. From $\mathbf n\cdot\Delta\mathbf C=0$ follows $a_f\,\mathbf n\cdot\mathbf v_f=-a_s\,\mathbf n\cdot\mathbf v_s\equiv p$, and
\begin{equation}
s(\lambda)=-\frac p2\left[\mathrm{erf}\!\left(\frac{\lambda}{2\sqrt{D_s}}\right)-\mathrm{erf}\!\left(\frac{\lambda}{2\sqrt{D_f}}\right)\right].
\end{equation}
The bracket is positive for $\lambda>0$ and negative for $\lambda<0$, since the error function increases. Hence $s\equiv0$ exactly when $p=0$. This requires $a_f=0$, or $\mathbf n\cdot\mathbf v_f=0$. In the second case $\mathbf v_f$ is parallel to $\Delta\mathbf C$. Either way $\Delta\mathbf C$ is an eigenvector. Conversely, an eigenvector has $a_f=0$ or $a_s=0$, which gives $p=0$.

If $p\neq0$, the path crosses the line once between its ends, at $\bar{\mathbf C}$, and is S-shaped about it. Setting $s'=0$ gives $e^{-\lambda^2/4D_s}/\sqrt{D_s}=e^{-\lambda^2/4D_f}/\sqrt{D_f}$. With $\rho=D_f/D_s$ the solution $\lambda_*>0$ satisfies
\begin{equation}
z_s\equiv\frac{\lambda_*}{2\sqrt{D_s}}=\sqrt{\frac{\rho\ln\rho}{2(\rho-1)}},\qquad z_f\equiv\frac{\lambda_*}{2\sqrt{D_f}}=\frac{z_s}{\sqrt\rho}.
\end{equation}
The largest distance is $|p|\,g/2$ in the units of $s$, with $g=\mathrm{erf}(z_s)-\mathrm{erf}(z_f)$.

\paragraph{Note 6, beside ``very unequal eigenvalues''.}
\textbf{Problem.} Find the limit of the path as $\rho\to\infty$, with $a_k$ and $\mathbf v_k$ held fixed.

\textbf{Solution.} In this limit $z_s\to\infty$ and $z_f\to0$, so $\mathrm{erf}(z_s)\to1$, $\mathrm{erf}(z_f)\to0$ and $g\to1$. Define the corner
\begin{equation}
\mathbf K_+=\bar{\mathbf C}+\tfrac12a_s\mathbf v_s=\mathbf C_+-\tfrac12a_f\mathbf v_f .
\end{equation}
For $0\le\lambda\le\lambda_*$ the fast error function is at most $\mathrm{erf}(z_f)$, so the path closes in on the segment from $\bar{\mathbf C}$ to $\mathbf K_+$. For $\lambda\ge\lambda_*$ the slow one is at least $\mathrm{erf}(z_s)$, so the path closes in on the segment from $\mathbf K_+$ to $\mathbf C_+$. Inversion through $\bar{\mathbf C}$ supplies the other half. The limit is a zigzag of three straight pieces: fast, slow, fast.

\paragraph{Note 7, beside ``carbon moves although it was uniform''.}
\textbf{Problem.} A model Si--Ge--C crystal has silicon as host, carbon as solute 1 and germanium as solute 2. Carbon starts at 10²⁰ cm$^{-3}$ on both sides. Germanium starts at 10²¹ cm$^{-3}$ on the left and 3 × 10²¹ cm$^{-3}$ on the right. The assumed constant coefficients are $D_{11}=$ 10⁻¹² cm$^2$/s, $D_{12}=$ 2 × 10⁻¹⁴ cm$^2$/s, $D_{22}=$ 10⁻¹⁶ cm$^2$/s and $D_{21}=0$. Find the path and the carbon moved after 3600 s.

\textbf{Solution.} The matrix is triangular, so $D_f=D_{11}$ and $D_s=D_{22}$, with ratio $\rho=$ 1.00 × 10⁴. The eigenvectors are
\begin{equation}
\mathbf v_f=\begin{pmatrix}1\\0\end{pmatrix},\qquad \mathbf v_s=\begin{pmatrix}-\kappa\\1\end{pmatrix},\qquad \kappa=\frac{D_{12}}{D_{11}-D_{22}},
\end{equation}
and $\kappa=$ 0.0200. With $\Delta$ for the germanium step, $\Delta\mathbf C=(0,\Delta)^T$ has $a_s=\Delta$ and $a_f=\kappa\Delta$. Both are nonzero, so the path is curved:
\begin{align}
C_1&=\bar C_1-\frac{\kappa\Delta}{2}\left[\mathrm{erf}\!\left(\frac{x}{2\sqrt{D_{22}t}}\right)-\mathrm{erf}\!\left(\frac{x}{2\sqrt{D_{11}t}}\right)\right],\\
C_2&=\bar C_2+\frac{\Delta}{2}\,\mathrm{erf}\!\left(\frac{x}{2\sqrt{D_{22}t}}\right).
\end{align}

\emph{Ends.} The path leaves both terminal alloys along $\mathbf v_f$, with carbon changing at fixed germanium.

\emph{Centre.} Note 4 gives the slope
\begin{equation}
\left.\frac{dC_1}{dC_2}\right|_{0}=-\kappa\left(1-\sqrt{\frac{D_{22}}{D_{11}}}\right),
\end{equation}
which is −0.0198. The slow eigenvector has the slope $-\kappa$.

\emph{Corner.} On the germanium-rich side $\mathbf K_+$ has 8.00 × 10¹⁹ cm$^{-3}$ of carbon and the terminal germanium content. The farthest point of the path has 8.05 × 10¹⁹ cm$^{-3}$ of carbon and 2.998 × 10²¹ cm$^{-3}$ of germanium. It reaches the fraction $g=$ 0.973 of the corner's offset in carbon. At the stated time it lies at $x=$ 25.8 nm. At four times that time it lies twice as far out, with the same composition.

\emph{Carbon moved.} From $\int_0^\infty\mathrm{erfc}(x/2\sqrt{Dt})\,dx=2\sqrt{Dt/\pi}$, the right half has lost, per area,
\begin{equation}
M=\kappa\Delta\sqrt{\frac t\pi}\left(\sqrt{D_{11}}-\sqrt{D_{22}}\right).
\end{equation}
This is 1.34 × 10¹⁵ cm$^{-2}$, and by symmetry the left half has gained the same amount. Since $M$ grows with time, carbon crosses $x=0$ from right to left. The slope at the centre is negative while germanium rises to the right, so carbon falls to the right there. In this model carbon therefore flows up its own concentration gradient, driven by the germanium gradient through $D_{12}$.